# Valley isospin and the Hall plateau of an armchair p-n junction: a program that tests the result

```python
"""Quantum Hall plateau of a p-n junction in an armchair honeycomb ribbon.

Result under test: G = (e^2/h)(1 - cos Phi), spin included, with
cos Phi = -cos(4 pi (N+1)/3), N = number of dimer lines across the ribbon,
in the continuum limit (lattice constant / magnetic length -> 0).
Phi is the angle between valley isospins of electron-like states at the edges.
Lattice units: lattice constant a = 1, hopping t = 1, hbar = 1.
ell = magnetic length, V = sqrt(3)/2 = Dirac velocity, W = (N+1)/2 = width.
Dopings are Fermi energies measured from the local Dirac point, in V/ell.
"""
import numpy as np
import mpmath
from scipy.constants import e, h
from scipy.integrate import simpson
from scipy.linalg import svd, svdvals
from scipy.optimize import brentq
from scipy.sparse import csr_matrix

ACC = 1 / np.sqrt(3)          # bond length
V = np.sqrt(3) / 2            # Dirac velocity
KAPPA = 4 * np.pi / 3         # transverse valley momentum
ETA = 1e-7                    # small imaginary energy, units of t


def cos_phi_rule(n_lines):
    return -np.cos(4 * np.pi * (n_lines + 1) / 3)


# ---------- continuum half-plane y > 0, units hbar = v = ell = 1 ----------
def pcf(nu, z):
    return float(mpmath.pcfd(nu, z))


def edge_mismatch(energy, k, s):
    """Zero when the decaying spinor obeys sigma_x = s at y = 0."""
    nu, z = energy**2 / 2, -np.sqrt(2) * k
    return energy / np.sqrt(2) * pcf(nu - 1, z) + s * pcf(nu, z)


def edge_energy(k):
    """Lowest positive energy in the sector sigma_x = -1."""
    grid = np.arange(0.01, 3.0, 0.1)
    old = edge_mismatch(grid[0], k, -1)
    for lo, hi in zip(grid[:-1], grid[1:]):
        new = edge_mismatch(hi, k, -1)
        if old * new < 0:
            return brentq(edge_mismatch, lo, hi, args=(k, -1), xtol=1e-12)
        old = new
    raise RuntimeError("no edge level found")


# ---------- Bloch states of a uniform lattice ribbon ----------
def bloch_block(n_lines, ell, k):
    """A-B block of the Bloch Hamiltonian; singular values are energies."""
    y = np.arange(1, n_lines + 1) / 2
    mid = (y[1:] + y[:-1]) / 2
    side = -np.exp(-0.5j * (k - mid / ell**2) * ACC)
    return (np.diag(-np.exp(1j * (k - y / ell**2) * ACC))
            + np.diag(side, 1) + np.diag(side, -1))


def lattice_isospin(n_lines, ell, k):
    """In-plane isospin (x + i y) of the lowest electron-like state."""
    u, s, vh = svd(bloch_block(n_lines, ell, k))
    psi_a, psi_b = u[:, -1], vh[-1].conj()
    y = np.arange(1, n_lines + 1) / 2

    def envelope(psi, valley):
        # averaging over three lines removes the opposite valley
        return np.convolve(np.exp(-1j * valley * KAPPA * y) * psi,
                           np.ones(3) / 3, "valid")
    plus = np.concatenate([-1j * envelope(psi_b, 1), envelope(psi_a, 1)])
    minus = np.concatenate([envelope(psi_a, -1), -1j * envelope(psi_b, -1)])
    norm = np.vdot(plus, plus).real + np.vdot(minus, minus).real
    return 2 * np.vdot(plus, minus) / norm, s[-1]


# ---------- lattice transport with column Green functions ----------
def column_couplings(n_lines, ell):
    """Hoppings between the four successive atomic columns of a cell."""
    lines = np.arange(1, n_lines + 1)
    odd, even = lines[::2], lines[1::2]
    centre = (n_lines + 1) / 4

    def hop(left, right, dx, shift):
        bonded = np.abs(left[:, None] - right[None, :]) == shift
        y_mid = (left[:, None] + right[None, :]) / 4 - centre
        return -1.0 * bonded * np.exp(-1j * y_mid * dx / ell**2)
    couplings = [hop(odd, odd, ACC, 0), hop(odd, even, ACC / 2, 1),
                 hop(even, even, ACC, 0), hop(even, odd, ACC / 2, 1)]
    return couplings, [odd / 2, odd / 2, even / 2, even / 2]


def surface_green(z, w):
    """End column of a semi-infinite lead; w = hoppings going outwards."""
    n1, n2, n3 = (w[i].shape[0] for i in (1, 2, 3))
    inner = np.zeros((n1 + n2 + n3,) * 2, complex)
    inner[:n1, n1:n1 + n2] = w[1]
    inner[n1:n1 + n2, n1 + n2:] = w[2]
    inner = inner + inner.conj().T
    g = np.linalg.inv(z * np.eye(len(inner)) - inner)
    first, last = slice(0, n1), slice(n1 + n2, None)
    w0h, w3h = w[0].conj().T, w[3].conj().T
    surf = w[0] @ g[first, first] @ w0h
    bulk = surf + w3h @ g[last, last] @ w[3]
    out = w[0] @ g[first, last] @ w[3]
    back = w3h @ g[last, first] @ w0h
    one = np.eye(len(surf))
    for _ in range(60):
        g = np.linalg.inv(z * one - bulk)
        out_g, back_g = out @ g, back @ g
        step = out_g @ back
        surf = surf + step
        bulk = bulk + step + back_g @ out
        out, back = out_g @ out, back_g @ back
        if max(np.abs(out).max(), np.abs(back).max()) < 1e-13:
            return np.linalg.inv(z * one - surf)
    raise RuntimeError("lead iteration did not converge")


def transmission(n_lines, ell, dope_n, dope_p, extra=None):
    """Transmission per spin; U runs from -dope_n to +dope_p (units V/ell)."""
    v, ys = column_couplings(n_lines, ell)
    unit = V / ell
    vh = [m.conj().T for m in v]
    g_left = surface_green(dope_n * unit + 1j * ETA, [vh[2], vh[1], vh[0], vh[3]])
    g_right = surface_green(-dope_p * unit + 1j * ETA, v)
    sig_l = vh[3] @ g_left @ v[3]
    sig_r = v[3] @ g_right @ vh[3]
    gam_l = 1j * (sig_l - sig_l.conj().T)
    gam_r = 1j * (sig_r - sig_r.conj().T)
    # only the few open channels of the left lead have to be propagated
    weight, vectors = np.linalg.eigh(gam_l)
    keep = weight > 1e-12 * weight.max()
    rows = (vectors[:, keep] * np.sqrt(weight[keep])).conj().T
    hop = [csr_matrix(m) for m in v]
    hop_h = [csr_matrix(m) for m in vh]
    cells = int(np.ceil(16 * ell / (3 * ACC)))
    offsets = np.array([0, 1, 1.5, 2.5]) * ACC
    count = 4 * cells
    sigma = sig_l
    for i in range(count):
        x = 3 * ACC * (i // 4) + offsets[i % 4] - 1.5 * ACC * cells
        pot = unit * ((dope_p - dope_n) / 2
                      + (dope_p + dope_n) / 2 * np.tanh(x / (2 * ell)))
        pot = pot + np.zeros(len(ys[i % 4]))
        if extra is not None:
            pot = pot + extra(x, ys[i % 4])
        if i == count - 1:
            sigma = sigma + sig_r
        g = np.linalg.inv(np.diag(1j * ETA - pot) - sigma)
        rows = rows @ g
        if i < count - 1:
            rows = rows @ hop[i % 4]
            sigma = hop_h[i % 4] @ g @ hop[i % 4]
    return np.sum((rows @ gam_r) * rows.conj()).real


LENGTHS = (6, 8, 11)          # magnetic lengths used for the limit


def lines_for(ell, residue):
    """Ribbon of width close to 9 ell with (N+1) mod 3 = residue."""
    return 18 * ell + residue - 1


def continuum_limit(residue, dope_n, dope_p, make_extra=None):
    """Transmissions at all LENGTHS and their quadratic limit a/ell -> 0."""
    values = [transmission(lines_for(ell, residue), ell, dope_n, dope_p,
                           make_extra(ell) if make_extra else None)
              for ell in LENGTHS]
    limit = np.polyfit(1 / np.array(LENGTHS, float), values, 2)[-1]
    return np.array(values), limit


# ---------- 1. edge branch: velocity identities and lattice energies ----------
print("Edge branch, electron-like, lower edge (k in 1/l, E in hbar v/l)")
for k in (-0.5, 0.5):
    energy = edge_energy(k)
    slope = (edge_energy(k + 1e-3) - edge_energy(k - 1e-3)) / 2e-3
    y = np.linspace(0, 8, 321)
    nu = energy**2 / 2
    z = np.sqrt(2) * (y - k)
    chi1 = np.array([-energy / np.sqrt(2) * pcf(nu - 1, q) for q in z])
    chi2 = np.array([pcf(nu, q) for q in z])
    norm = simpson(chi1**2 + chi2**2, x=y)
    sigma_x = 2 * simpson(chi1 * chi2, x=y) / norm
    mean_q = simpson((k - y) * (chi1**2 + chi2**2), x=y) / norm
    rho0 = (chi1[0]**2 + chi2[0]**2) / norm
    gauss = np.exp(-(y - k)**2 / 2)
    from_zero_mode = gauss[0] * chi2[0] / simpson(gauss * chi2, x=y)
    assert abs(slope - sigma_x) < 1e-4
    assert abs(energy * sigma_x - mean_q) < 1e-4
    assert abs(slope - rho0 * (-k - energy)) < 1e-4
    assert abs(energy - from_zero_mode) < 1e-4
    assert slope < 0
    ell_fine = 30.0
    e_lat = svdvals(bloch_block(359, ell_fine, k / ell_fine))[-1] * ell_fine / V
    assert abs(e_lat / energy - 1) < 0.02   # finite lattice constant
    print(f"  k={k:+.1f}: E={energy:.4f}, lattice E={e_lat:.4f}, "
          f"velocity/v={slope:.4f}")

# minimum of the next branch: predicted where E = k in the sector sigma_x = +1
dip = brentq(lambda en: edge_mismatch(en, en, 1), 1.1, 1.41)
ks = np.arange(0, 3.01, 0.15)
second = [svdvals(bloch_block(239, 20.0, q / 20))[-2] * 20 / V for q in ks]
assert abs(min(second) / dip - 1) < 0.03
assert 1.05 < dip < np.sqrt(2)
print(f"First Landau level: {np.sqrt(2):.4f} hbar v/l")
print(f"Minimum of next edge branch: {dip:.4f} hbar v/l "
      f"(lattice {min(second):.4f})")

# ---------- 2. interface modes of one valley in a Landau basis ----------
size, dope, smooth = 80, 0.7, 2.0
ladder = np.sqrt(np.arange(1, size) / 2)
xi, modes = np.linalg.eigh(np.diag(ladder, 1) + np.diag(ladder, -1))
lower = np.zeros((size - 1, size), complex)
lower[np.arange(size - 1), np.arange(1, size)] = -1j * np.sqrt(
    2 * np.arange(1, size))


def interface_levels(k):
    pot = (modes * (dope * np.tanh((xi - k) / smooth))) @ modes.T
    ham = np.block([[pot[:-1, :-1], lower], [lower.conj().T, pot]])
    return np.linalg.eigh(ham)


k_test = 0.6
levels, states = interface_levels(k_test)
index = np.argmin(np.abs(levels))
state = states[:, index]
velocity = 2 * np.vdot(state[:size - 1], state[size - 1:2 * size - 2]).imag
force = (modes * (dope / smooth / np.cosh((xi - k_test) / smooth)**2)) @ modes.T
up, down = state[:size - 1], state[size - 1:]
mean_force = (np.vdot(up, force[:-1, :-1] @ up) + np.vdot(down, force @ down)).real
slope = (interface_levels(k_test + 1e-3)[0][index]
         - interface_levels(k_test - 1e-3)[0][index]) / 2e-3
assert abs(velocity + mean_force) < 1e-4 and abs(slope - velocity) < 1e-4
crossings = int(np.sum(interface_levels(6.0)[0] < 0)
                - np.sum(interface_levels(-6.0)[0] < 0))
assert crossings == 1 and velocity < 0
print(f"Interface mode: velocity/v={velocity:.4f}, -<dU/dx>={-mean_force:.4f}"
      " hbar v/l^2")
print(f"Interface modes per valley at the Fermi energy: {crossings}")

# ---------- 3. isospins read off lattice edge states ----------
print("Isospin angles of lattice edge states (l = 30 a), degrees")
for n_lines in (479, 480, 481):
    ell_fine = 30.0
    width = (n_lines + 1) / 2
    low, _ = lattice_isospin(n_lines, ell_fine, 0.0)
    top, _ = lattice_isospin(n_lines, ell_fine, width / ell_fine**2)
    expected = -np.exp(4j * np.pi * (n_lines + 1) / 3)
    assert abs(low - 1) < 0.05 and abs(top - expected) < 0.05
    cos_phi = (low * np.conj(top)).real / abs(low * top)
    assert abs(cos_phi - cos_phi_rule(n_lines)) < 0.05
    angle = np.degrees(np.arccos(np.clip(cos_phi, -1, 1)))
    print(f"  N={n_lines}, (N+1) mod 3={(n_lines + 1) % 3}: Phi={angle:.1f}, "
          f"cos Phi={cos_phi:.4f}")

# ---------- 4. conductance of the lattice junction ----------
TOL = 0.02     # error of the extrapolated transmission
quantum = e**2 / h * 1e6
print(f"e^2/h = {quantum:.4f} microsiemens")
print("Junction: potential width 2 l, ribbon width about 9 l, spin included")
print(f"G in e^2/h at l = {LENGTHS} a, then limit a/l -> 0")
print("Dopings 0.7 and 0.7 hbar v/l")
clean = {}
for residue in (0, 1, 2):
    numbers = [lines_for(ell, residue) for ell in LENGTHS]
    values, limit = continuum_limit(residue, 0.7, 0.7)
    clean[residue] = values
    g_rule = 1 - cos_phi_rule(numbers[0])
    print(f"  (N+1) mod 3={residue}, N={numbers}: "
          + ", ".join(f"{2 * t:.4f}" for t in values)
          + f"; limit {2 * limit:.4f}")
    print(f"    formula G={g_rule:.4f} e^2/h = {g_rule * quantum:.3f}"
          " microsiemens")
    assert abs(limit - g_rule / 2) < TOL

# lattice correction: shrinks with a/l, opposite in the two classes
shift1, shift2 = clean[1] - 0.25, clean[2] - 0.25
assert np.all(shift1 * shift2 < 0)
assert abs(shift1[-1]) < 0.75 * abs(shift1[0])
assert abs(shift2[-1]) < 0.75 * abs(shift2[0])
pair_mean = clean[1] + clean[2]      # mean G of the two classes
assert np.all(np.abs(pair_mean - 0.5) < 0.04)
print("  mean G of classes 1 and 2:",
      ", ".join(f"{g:.4f}" for g in pair_mean))

print("Class 2, other dopings (n, p) in hbar v/l")
for pair in ((0.4, 0.4), (1.0, 1.0), (0.4, 1.0)):
    values, limit = continuum_limit(2, *pair)
    print(f"  {pair}: " + ", ".join(f"{2 * t:.4f}" for t in values)
          + f"; limit {2 * limit:.4f}")
    assert abs(limit - (1 - cos_phi_rule(lines_for(6, 2))) / 2) < TOL

ELL = 8
print(f"Channels per spin in a uniform ribbon, l={ELL} a, N={lines_for(ELL, 2)}")
for level, channels in ((0.7, 1), (1.6, 3)):
    t_num = transmission(lines_for(ELL, 2), ELL, level, -level)
    assert abs(t_num - channels) < 0.01
    print(f"  doping {level} hbar v/l: T={t_num:.4f}")

# ---------- 5. smooth and atomic-scale disorder ----------
rng = np.random.default_rng(7)
waves = rng.uniform(-1, 1, (12, 2))      # wave vectors in units of 1/ell
phases = rng.uniform(0, 2 * np.pi, 12)
RMS = 0.15


def smooth_disorder(ell):
    """The same landscape, scaled with the magnetic length."""
    def potential(x, y):
        total = sum(np.cos((q[0] * x + q[1] * y) / ell + p)
                    for q, p in zip(waves, phases))
        return RMS * V / ell * np.sqrt(2 / 12) * total / np.cosh(x / (3 * ell))
    return potential


print(f"Smooth disorder, nominal rms {RMS} hbar v/l, dopings 0.7")
n_metal = lines_for(ELL, 0)
t_num = transmission(n_metal, ELL, 0.7, 0.7, smooth_disorder(ELL))
print(f"  class 0, l={ELL} a, N={n_metal}: G={2 * t_num:.4f} e^2/h")
assert abs(t_num - (1 - cos_phi_rule(n_metal)) / 2) < 0.05   # finite a/l
values, limit = continuum_limit(2, 0.7, 0.7, smooth_disorder)
print("  class 2: " + ", ".join(f"{2 * t:.4f}" for t in values)
      + f"; limit {2 * limit:.4f}")
assert abs(limit - (1 - cos_phi_rule(lines_for(6, 2))) / 2) < TOL

HALF = 0.6


def atomic_disorder(x, y):
    return rng.uniform(-HALF, HALF, len(y)) * (abs(x) < 3 * ELL)


samples = [2 * transmission(n_metal, ELL, 0.7, 0.7, atomic_disorder)
           for _ in range(4)]
print(f"Atomic-scale disorder, site energies within +-{HALF} t, N={n_metal}")
print("  G in e^2/h:", ", ".join(f"{g:.3f}" for g in samples),
      f"; mean {np.mean(samples):.3f}")
assert np.mean(samples) < 1.8      # the clean plateau value is 2
print("success")
```

Output:

```
Edge branch, electron-like, lower edge (k in 1/l, E in hbar v/l)
  k=-0.5: E=1.2370, lattice E=1.2369, velocity/v=-0.8449
  k=+0.5: E=0.4753, lattice E=0.4753, velocity/v=-0.6396
First Landau level: 1.4142 hbar v/l
Minimum of next edge branch: 1.3133 hbar v/l (lattice 1.3132)
Interface mode: velocity/v=-0.2935, -<dU/dx>=-0.2935 hbar v/l^2
Interface modes per valley at the Fermi energy: 1
Isospin angles of lattice edge states (l = 30 a), degrees
  N=479, (N+1) mod 3=0: Phi=179.6, cos Phi=-1.0000
  N=480, (N+1) mod 3=1: Phi=60.4, cos Phi=0.4939
  N=481, (N+1) mod 3=2: Phi=59.6, cos Phi=0.5061
e^2/h = 38.7405 microsiemens
Junction: potential width 2 l, ribbon width about 9 l, spin included
G in e^2/h at l = (6, 8, 11) a, then limit a/l -> 0
Dopings 0.7 and 0.7 hbar v/l
  (N+1) mod 3=0, N=[107, 143, 197]: 1.9727, 1.9844, 1.9915; limit 2.0000
    formula G=2.0000 e^2/h = 77.481 microsiemens
  (N+1) mod 3=1, N=[108, 144, 198]: 0.4075, 0.4303, 0.4492; limit 0.5009
    formula G=0.5000 e^2/h = 19.370 microsiemens
  (N+1) mod 3=2, N=[109, 145, 199]: 0.5873, 0.5668, 0.5492; limit 0.4987
    formula G=0.5000 e^2/h = 19.370 microsiemens
  mean G of classes 1 and 2: 0.4974, 0.4985, 0.4992
Class 2, other dopings (n, p) in hbar v/l
  (0.4, 0.4): 0.6766, 0.6343, 0.5985; limit 0.4971
  (1.0, 1.0): 0.5367, 0.5286, 0.5213; limit 0.4991
  (0.4, 1.0): 0.5975, 0.5749, 0.5553; limit 0.4984
Channels per spin in a uniform ribbon, l=8 a, N=145
  doping 0.7 hbar v/l: T=1.0000
  doping 1.6 hbar v/l: T=2.9998
Smooth disorder, nominal rms 0.15 hbar v/l, dopings 0.7
  class 0, l=8 a, N=143: G=1.9857 e^2/h
  class 2: 0.5863, 0.5658, 0.5483; limit 0.4988
Atomic-scale disorder, site energies within +-0.6 t, N=143
  G in e^2/h: 0.050, 1.553, 0.304, 1.800 ; mean 0.927
success
```
